# Correlated barrier hopping: the exponent of the ac conductivity

I want the real part of the ac conductivity of a solid in which electrons hop over barriers whose height depends on the distance between the two sites. From it I want the local exponent
$$s=\frac{d\ln\sigma'}{d\ln\omega},$$
where $\sigma'=\mathrm{Re}\,\sigma(\omega)$ and the derivative is taken at fixed temperature. I use SI units. $\varepsilon$ is the relative permittivity, $e>0$ the elementary charge, and fields vary as $\mathrm{Re}\,E_0e^{i\omega t}$.

## Premises

1. Sites of density $N$ are placed at random, without correlation. An empty site carries charge $+e$. A filled site holds $n$ electrons, which move together as a point charge $-ne$. Single-electron hopping is $n=1$.
2. All sites have the same energy. Each is filled with probability $1/2$, independently of the others.
3. Hopping takes place within isolated pairs of sites with separation $R\le R_c$. The field acting on a pair is the macroscopic field $E$.
4. The medium screens Coulomb forces by $\varepsilon$. The bound level of the $n$ electrons lies at $-W_M$ for every pair, with the energy zero at the barrier top for infinite separation.
5. A pair relaxes over its barrier $W$ with the time $\tau=\tau_0e^{W/kT}$. The parameters $\tau_0$, $W_M$ and $\varepsilon$ do not depend on $T$ or $\omega$.

## Step 1: the barrier

I take a pair that shares one group of $n$ electrons. While the group is between the sites, both sites are empty and attract it. At distance $x$ from the first site, on the connecting line, its energy is
$$U(x)=-\frac{ne^2}{4\pi\varepsilon\varepsilon_0}\left(\frac1x+\frac1{R-x}\right).$$
The derivative vanishes at $x=R/2$. The second derivative is negative on the whole interval, so this is the maximum along the line:
$$U(R/2)=-\frac{ne^2}{\pi\varepsilon\varepsilon_0R}.$$

No detour is lower. Every path from one site to the other crosses the plane midway between them. At distance $\rho$ from the axis in that plane, both sites are $\sqrt{R^2/4+\rho^2}$ away, which is least at $\rho=0$. The energy in the plane is therefore lowest on the axis, and the straight path has the lowest possible top.

Measured from the level at $-W_M$, the barrier is
$$W(R)=W_M-\frac{A}{R},\qquad A=\frac{ne^2}{\pi\varepsilon\varepsilon_0}.$$
Close pairs have low barriers: this is the correlation between barrier and distance. The condition $W\ge0$ restricts the pairs to $R\ge R_{\min}=A/W_M$.

## Step 2: the response of one pair

The pair has two states, with dipole moments $\pm neR/2$ along its axis. If the axis makes an angle $\theta$ with the field, the state energies are $\mp\tfrac12neRE\cos\theta$. The Boltzmann average of the moment is
$$\mu_{\rm eq}=\frac{neR}{2}\tanh\frac{neRE\cos\theta}{2kT}\simeq\frac{n^2e^2R^2\cos\theta}{4kT}\,E,$$
to first order in $E$.

Let $w_{+-}$ be the rate from the $+$ state to the $-$ state, and $w_{-+}$ the reverse rate. The occupation probabilities obey
$$\dot p_+=-w_{+-}p_++w_{-+}p_-,\qquad p_++p_-=1.$$
With detailed balance in the momentary field, this becomes
$$\dot\mu=-(w_{+-}+w_{-+})(\mu-\mu_{\rm eq}).$$
The difference $\mu-\mu_{\rm eq}$ is already of first order in $E$, so the sum of rates may be taken at zero field, where it is $1/\tau$. Each zero-field rate is thus $1/(2\tau)$, and the factor 2 is contained in the definition of $\tau_0$.

For the oscillating field, the amplitudes satisfy
$$\mu_0=\frac{\mu_{\rm eq,0}}{1+i\omega\tau}.$$
The moment along the field carries another $\cos\theta$. For random orientations $\langle\cos^2\theta\rangle=1/3$, so the mean polarisability of a pair is
$$\frac{\alpha}{1+i\omega\tau},\qquad \alpha=\frac{n^2e^2R^2}{12kT}.$$
The current density is the time derivative of the polarisation, which multiplies the amplitude by $i\omega$. One pair per unit volume therefore contributes
$$\mathrm{Re}\,\frac{i\omega\alpha}{1+i\omega\tau}=\alpha\,\frac{\omega^2\tau}{1+\omega^2\tau^2}.$$

## Step 3: the sum over pairs

Each site has on average $4\pi R^2N\,dR$ neighbours in the shell from $R$ to $R+dR$. Multiplying by $N$ counts every pair twice, so the density of pairs is $2\pi N^2R^2\,dR$. A pair responds if exactly one of its sites is filled, which has probability $2\cdot\tfrac12\cdot\tfrac12=\tfrac12$. The density of active pairs is $\pi N^2R^2\,dR$, and
$$\sigma'(\omega)=\int_{R_{\min}}^{R_c}\pi N^2R^2\,\frac{n^2e^2R^2}{12kT}\,\frac{\omega^2\tau}{1+\omega^2\tau^2}\,dR.\tag{1}$$

I change the variable to $y=\ln(\omega\tau)$. Since $dW=A\,dR/R^2$ and $dW=kT\,dy$,
$$dR=\frac{kT}{A}R^2\,dy,\qquad \frac{\omega\tau}{1+\omega^2\tau^2}=\frac1{2\cosh y}.$$
The temperature in the polarisability cancels against the one from $dR$:
$$\sigma'=\frac{\pi N^2n^2e^2\omega}{12A}\int\frac{R^6}{2\cosh y}\,dy.\tag{2}$$
Two powers of $R$ come from the shell, two from the squared dipole and two from the barrier. Together they make the sixth power.

## Step 4: the hopping distance at frequency $\omega$

The weight $1/(2\cosh y)$ is largest at $y=0$, that is, at $\omega\tau=1$. There the barrier is
$$W_\omega=kT\ln\frac1{\omega\tau_0}.$$
Inserting this in $W(R)$ and solving for $R$ gives
$$R_\omega=\frac{A}{D}=\frac{ne^2}{\pi\varepsilon\varepsilon_0\left[W_M-kT\ln\frac1{\omega\tau_0}\right]},\qquad D=W_M-kT\ln\frac1{\omega\tau_0}.$$
I require $\omega\tau_0<1$ and $D>0$, and a hopping distance inside the range of pairs, $R_{\min}<R_\omega<R_c$.

For other values of $y$, the barrier is $W=W_\omega+kT\,y$, so
$$R=\frac{A}{D-kT\,y}=\frac{R_\omega}{1-y/q},\qquad q=\frac{D}{kT}.$$
The integral in (2) is then $R_\omega^6\,I$, with
$$I=\int_{-\ln(1/\omega\tau_0)}^{y_c}\frac{(1-y/q)^{-6}}{2\cosh y}\,dy,\qquad y_c=q\left(1-\frac{R_\omega}{R_c}\right).$$
The cutoff keeps the integrand away from the pole at $y=q$, which belongs to infinite separation.

Now let $kT$ become small while $W_M$, $W_\omega$ and $R_c$ are held fixed. Then $R_\omega$ is fixed, $q\to\infty$, and the limits of integration go to $-\infty$ and $+\infty$. On the whole range $(1-y/q)^{-6}=(R/R_\omega)^6\le(R_c/R_\omega)^6$, so the integrand is bounded by a fixed integrable function. By dominated convergence,
$$I\to\int_{-\infty}^{\infty}\frac{dy}{2\cosh y}=\frac{\pi}{2}.$$

The next term follows from
$$(1-y/q)^{-6}=1+\frac{6y}{q}+\frac{21y^2}{q^2}+\dots$$
The odd term integrates to zero against the even weight. The pieces cut off at the two ends are exponentially small in $1/kT$. With $\int y^2\,dy/(2\cosh y)=\pi^3/8$ over the real line,
$$I=\frac{\pi}{2}\left(1+\frac{21\pi^2}{4q^2}+\dots\right).\tag{3}$$

## Step 5: conductivity and exponent

With $I=\pi/2$ and $A=ne^2/(\pi\varepsilon\varepsilon_0)$, equation (2) becomes
$$\boxed{\;\sigma'(\omega)=\frac{n\pi^3}{24}\,N^2\varepsilon\varepsilon_0\,\omega R_\omega^6\;}\tag{4}$$

For the exponent I differentiate the logarithm of (4):
$$s=1+6\,\frac{d\ln R_\omega}{d\ln\omega}=1-6\,\frac{d\ln D}{d\ln\omega}.$$
Since $\ln(1/\omega\tau_0)=-\ln\omega-\ln\tau_0$, I have $dD/d\ln\omega=+kT$. Hence
$$\boxed{\;s=1-\frac{6kT}{W_M-kT\ln\frac1{\omega\tau_0}}\;}\tag{5}$$

In terms of $q$ this is $s=1-6/q$. The correction in (3) changes it at third order in $1/q$: because $dq/d\ln\omega=1$, the added term is
$$\delta s=-\frac{21\pi^2}{2q^3}.\tag{6}$$

The temperature dependence follows by differentiating (5) at fixed $\omega$:
$$\frac{ds}{dT}=-6k\,\frac{D+kT\ln\frac1{\omega\tau_0}}{D^2}=-\frac{6kW_M}{D^2}<0.$$
So $s$ falls as the temperature rises, and it tends to 1 as $T\to0$. Over the same change $R_\omega$ grows, because $D$ shrinks, and $\sigma'$ at fixed frequency rises with it.

The strength $A$ has dropped out of (5). This settles what happens if I relax premise 4 and let the empty neighbour lower the bound level by its own attraction, $ne^2/(4\pi\varepsilon\varepsilon_0R)=A/(4R)$. The barrier becomes $W_M-3A/(4R)$. The hopping distance shrinks by the factor $3/4$, and $\sigma'$, which by (2) goes as $R_\omega^6/A\propto A^5$, changes by $(3/4)^5$. The exponent (5) stays the same.

## Numerical illustration: a model of an evaporated SiO film

I take single-electron hopping, $n=1$, in a model film of the evaporated SiO kind. Its parameters are assumed: $W_M=$ 1.5 eV, $\varepsilon=$ 5, $\tau_0=$ 10⁻¹³ s and $N=$ 10¹⁹ cm$^{-3}$. For the cutoff I choose the radius of a sphere that holds one site on average, $R_c=(3/4\pi N)^{1/3}=$ 2.88 nm. The conditions are $T=$ 300 K and $\omega=$ 10⁵ s$^{-1}$.

The logarithm is $\ln(1/\omega\tau_0)=$ 18.4, so the barrier selected by the frequency is $W_\omega=$ 0.476 eV. This leaves $D=$ 1.02 eV and $q=$ 39.6. The hopping distance is $R_\omega=$ 1.13 nm, between $R_{\min}=$ 0.768 nm and $R_c$.

Equations (4) and (5), evaluated at this temperature and at a higher one with the same $\omega$, give:

| $T$ (K) | $R_\omega$ (nm) | $\sigma'$ (S/m) | $s$ |
|---|---|---|---|
| 300 | 1.13 | 1.16 × 10⁻⁹ | 0.848 |
| 400 | 1.33 | 3.19 × 10⁻⁹ | 0.761 |

As a check at 300 K, I integrate (1) numerically over $R$, without replacing $R$ by $R_\omega$. The result is $\sigma'=$ 1.20 × 10⁻⁹ S/m, which is 1.035 times the value from (4); the bracket in (3) predicts 1.033. The logarithmic slope of the same integral, taken between the points at a distance 0.1 on either side of $\ln\omega$, is 0.8467, against 0.8485 from (5) and 0.8468 with the correction (6).

For this model film the exponent at 300 K is therefore $s=$ 0.848, and it falls to 0.761 at 400 K.